# Why Charging SrAl2O4:Eu,Dy Makes Eu3+ Rather Than Eu+

## A case simple enough to see through

Take a Eu$^{2+}$ ion on a strontium site, and suppose that it cannot bind one more electron. Put the top of the valence band at $E_V=0$ and the bottom of the conduction band at $E_C=7.0$ eV. The Eu$^{2+}$ ground level lies 4.0 eV above the valence band, and light has lifted the ion by $X=2.6$ eV into its relaxed $4f^65d$ state. These are round values in the rough regime of SrAl$_2$O$_4$:Eu,Dy.

To lose its electron, the ground-state ion needs $7.0-4.0=3.0$ eV. The excited ion already holds 2.6 eV, so electron release costs

$$W_e=3.0-2.6=0.4\ \text{eV}.$$

To release a hole, the ion must take an electron from the valence band. That electron fills the $4f$ hole, and the ion now has its $4f^7$ shell plus the outer electron. By assumption the outer electron is not bound, so it goes to the conduction band. What remains is ground-state Eu$^{2+}$, a free electron and a free hole. The pair costs the whole gap, of which the excitation pays 2.6 eV:

$$W_h=7.0-2.6=4.4\ \text{eV}.$$

The difference is 4.0 eV, the height of the Eu$^{2+}$ level above the valence band. Hole release is expensive because it requires an electron-hole pair across the gap, while electron release starts from a level already high in the gap. The remaining question is how far a bound Eu$^+$ state could change this.

## Levels as differences of total energy

Let $E(q)$ be the relaxed total energy of the crystal with one Eu ion of charge $q$, apart from the energies of released carriers. Define

$$L_2=E(2+)-E(3+),\qquad L_1=E(1+)-E(2+).$$

$L_2$ is the energy at which Eu$^{3+}$ accepts an electron, and $L_1$ the energy at which Eu$^{2+}$ accepts one. They are drawn on the same scale as the band edges, but they are not orbital energies of one fixed ion. The excited ion has energy $E^*(2+)=E(2+)+X$. Released carriers are taken to be far away.

Electron release is Eu$^{2+*}\to$ Eu$^{3+}+e^-$. Final minus initial energy gives

$$\begin{aligned}W_e&=E(3+)+E_C-E(2+)-X\\&=E_C-L_2-X.\end{aligned}$$

Hole release is Eu$^{2+*}\to$ Eu$^{+}+h^+$. Removing a valence electron contributes $-E_V$, so

$$\begin{aligned}W_h&=E(1+)-E_V-E(2+)-X\\&=L_1-E_V-X.\end{aligned}$$

Both processes start from the same excited state. Subtraction therefore removes $X$:

$$W_h-W_e=L_1+L_2-E_C-E_V.$$

Electron release is cheaper when $(L_1+L_2)/2$ lies above mid-gap, $(E_C+E_V)/2$. The excitation makes both processes easier by the same amount and does not choose between them.

The host reference for $L_2$ comes from charge transfer to Eu$^{3+}$: a valence electron moves to the ion, leaving Eu$^{2+}$ and a hole. Its energy is $L_2-E_V$ if relaxation and electron-hole attraction are neglected. This gives $L_2=4.0$ eV here. An optical band measures a vertical transition, so this placement may be wrong by several tenths of an eV; that error is weighed below.

## First contribution: binding in Eu$^+$

Write $L_1=E_C-B$, where $B\ge0$ is the binding energy of the extra electron in Eu$^+$. If no bound state exists, $B=0$ and the lowest final state is the free pair of the opening case. Then

$$W_h=E_C-B-E_V-X,$$

$$W_h-W_e=L_2-E_V-B.$$

Binding lowers the cost of the hole. To reverse the order it would have to exceed 4.0 eV. The electron in question, however, is an outer electron that was bound by only $W_e=0.4$ eV before the $4f$ hole was filled. Filling that hole adds one more electron to repel it.

### How strong is the added repulsion?

Consider parallel spins, frozen orbitals and a frozen lattice. Let $\chi$ be the lowest $5d$ orbital in the crystal field, with one-electron energy $h$. For a determinant, the interaction of $\chi$ with $4f$ orbital $m$ is $J_m-K_m$, direct minus exchange repulsion.

A full set of seven $4f$ orbitals has a spherical density. The non-spherical direct terms cancel, giving $\sum_mJ_m=7F_0$. For the exchange sum, each $K_m$ contains radial integrals $G_k$ multiplied by squared angular integrals. For a $d$ orbital of definite $m'$ these are

$$7\cdot5\begin{pmatrix}3&k&2\\0&0&0\end{pmatrix}^2\begin{pmatrix}3&k&2\\-m&m-m'&m'\end{pmatrix}^2.$$

Summing the last factor over $m$ gives $1/5$, by orthogonality of the $3j$ symbols. The result does not depend on $m'$, so by rotational symmetry it also holds for $\chi$. Thus

$$\sum_{m}(J_m-K_m)=7w,$$

$$w=F_0-\frac{3}{35}G_1-\frac{4}{105}G_3-\frac{10}{231}G_5.$$

Adding $\chi$ to $4f^7$ therefore costs $h+7w$. For $4f^6$, there are seven determinants, one for each position of the $4f$ hole. Without the small crystal splitting of the $4f$ shell, their energies before $\chi$ is added are equal. With $\chi$ added, each lacks one of the seven interactions, so their mean cost is $h+6w$. The lowest eigenvalue of a matrix cannot exceed the mean of its diagonal elements, hence

$$[E(f^7d)-E(f^7)]-[E(f^6d)-E(f^6)]\ge w.$$

The first bracket is $E_C-B$ for a bound state, and the second is $E_C-W_e$. Their difference is $W_e-B$. If $w$ is positive after screening, $B\le W_e$, and this also holds for $B=0$. Substitution gives

$$\begin{aligned}W_h&\ge E_C-W_e-E_V-X\\&=L_2-E_V=4.0\ \text{eV}.\end{aligned}$$

This floor has a direct reading. Filling the $4f$ hole from the valence band costs $L_2-E_V$ if the outer electron is ignored. Its repulsion can only raise that cost within this approximation.

For illustrative radial functions with exponents 5.0 and 2.2 bohr$^{-1}$, the unscreened value is $F_0=11.93$ eV and the average exchange is 0.13 eV, so $w=11.80$ eV. Diagonalizing the Coulomb repulsion in the 35 parallel-spin $f^6d$ states and the five $f^7d$ states gives an added repulsion of 12.12 eV, above the bound as required. These are free-ion sizes, not crystal repulsions. With exchange held fixed, $F_0$ could be reduced about 92-fold before $w$ vanished; this factor depends strongly on the radial functions, and self-consistent local-exchange orbitals of free Eu$^{2+}$ give about 68. Lattice relaxation is outside this estimate and could weaken the effective repulsion further.

The extra electron might also occupy a $6s$ orbital. The same floor then holds if its net repulsion with a $4f$ electron is positive, because in excited Eu$^{2+}$ the $6s$ electron is bound no more strongly than the $5d$ electron.

The extra electron might instead enter the $4f$ shell, making $4f^8$. Let $U=L_1-L_2$ for that form. Then $W_h=L_2+U-E_V-X$, and the 4.0 eV floor survives if $U\ge X=2.6$ eV. The unscreened direct $4f$-$4f$ repulsion $F_0$ of the model orbitals is 27.3 eV. The eighth electron has opposite spin and gains no exchange with the half-filled shell, which adds about 7.7 eV, so the unscreened $U$ is about 35 eV and its exchange part alone exceeds $X$. Screening and relaxation would have to remove more than nine tenths of $U$ to break the condition. That is an argument from size, not a proof for the crystal.

### Losing the bound state

A band model shows how binding disappears. Let the $d$ orbital, at energy $\epsilon$, couple by $g$ to the end of a long conduction chain with hopping $t$. A bound state falls by a factor $x<1$ per site. Inside the chain,

$$E=E_C+2t-t(x+1/x).$$

At the first chain site, with amplitudes $\psi_d,\psi_1$ and $\psi_2=x\psi_1$,

$$(E-E_C-2t+tx)\psi_1=-g\psi_d.$$

The bracket equals $-t/x$, so $\psi_1=(gx/t)\psi_d$. The equation on the dopant, $E\psi_d=\epsilon\psi_d-g\psi_1$, becomes

$$E=\epsilon-g^2x/t.$$

The binding energy is $E_C-E=t(x+1/x-2)$, which vanishes at $x=1$. The level is then at $\epsilon=E_C+g^2/t$.

Choose $t=1.0$ eV and $g=0.7$ eV, and set $\epsilon$ so that the electron in Eu$^{2+*}$ is bound by 0.4 eV. This requires $x+1/x=2.4$, or $x_0=0.537$, and $\epsilon=E_C-W_e+g^2x_0/t$. Filling the $4f$ hole raises $\epsilon$ by a repulsion $u$. The bound state is lost at

$$\begin{aligned}u_c&=E_C+g^2/t-\epsilon\\&=W_e+(g^2/t)(1-x_0)\\&=0.4+0.49(0.463)=0.63\ \text{eV}.\end{aligned}$$

At $u=0.2$ eV, $B=0.24$ eV and $W_h=4.16$ eV. At $u=1.0$ eV there is no bound state and $W_h=4.40$ eV. In this model, repulsion moves the hole cost from 4.0 eV at $u=0$ to 4.4 eV, where it stops rising. Diagonalization of a 600-site chain reproduced these release energies to within 0.001 eV. The model puts the whole repulsion on the dopant orbital. It leaves out the long-range attraction of Eu$^{3+}$ to the outer electron, which disappears when the $4f$ hole is filled. With $W_e$ held fixed, including it would make the bound state easier to lose, so 0.63 eV belongs to this model only.

The order can reverse. Put the Eu level at 0.2 eV, keep $W_e=0.4$ eV, and take $u=0.05$ eV. Then $X=7.0-0.4-0.2=6.4$ eV and $B=0.36$ eV, which exceeds $L_2-E_V$. The hole now costs 0.24 eV and leaves first. The conclusion for the phosphor thus depends on the high position of its Eu$^{2+}$ level.

## Second contribution: stability of Eu$^{2+}$

A weaker floor avoids the orbital argument. Suppose two distant Eu$^{2+}$ ions are stable against becoming Eu$^+$ and Eu$^{3+}$. The reaction energy is

$$E(1+)+E(3+)-2E(2+)=L_1-L_2>0.$$

Replacing $L_1$ by the smaller $L_2$ gives

$$W_h>L_2-E_V-X=1.4\ \text{eV},$$

$$W_h-W_e>2L_2-E_C-E_V=1.0\ \text{eV}.$$

This includes lattice relaxation, since the levels are total energies. The price is a weaker result. Stability of Eu$^{2+}$ favours electron release when $L_2$ is above mid-gap, but the margin is much smaller than the one from repulsion.

## Third contribution: where dysprosium lies

The Eu level can serve as a reference for other lanthanides because neighbouring ions shift compact $4f$ levels by nearly the same amount. In atomic units, average the potential of a unit charge at distance $R$ over its directions. With $\mu$ the cosine of the angle,

$$\begin{aligned}\frac12\int_{-1}^{1}\frac{d\mu}{\sqrt{r^2+R^2-2rR\mu}}&=\frac{(r+R)-|r-R|}{2rR}\\&=\frac1{\max(r,R)}.\end{aligned}$$

An orbital lying inside $R$ feels the constant $1/R$, whatever its radius. At 2.6 angstrom this is 5.54 eV per unit charge. Changing the $4f$ exponent from 5.0 to 5.5 bohr$^{-1}$ leaves the computed shift unchanged to far below 0.001 eV. With the exponent chosen here, the $5d$ orbital departs from the common value by about 0.002 eV. A self-consistent free-ion $5d$ orbital, with its longer tail, departs by about 0.02 eV; in either case the spherical term does not explain large host effects on $5d$ levels. The argument holds $R$ fixed, but neighbours sit closer around a smaller ion such as Dy: seven O$^{2-}$ ions moving in by 0.02 angstrom change the unscreened shift by 0.6 eV. This and differences in covalency are omitted, which makes the transfer of offsets between ions and hosts approximate.

With a rough offset of 2.1 eV above the Eu level, Dy$^{3+}$ accepts an electron at $4.0+2.1=6.1$ eV. It is an electron trap of depth

$$D=7.0-6.1=0.9\ \text{eV}.$$

For hole capture the relevant level is Dy$^{4+/3+}$. Take the corresponding Eu$^{4+/3+}$ level 7.0 eV below $L_2$, and the Dy level 1.2 eV above that. It lies at

$$4.0-7.0+1.2=-1.8\ \text{eV}.$$

A valence-band hole would have to gain 1.8 eV to turn Dy$^{3+}$ into Dy$^{4+}$. In this level scheme Dy$^{3+}$ does not trap holes. The 1.2 eV offset is an assumed input, and empirical level schemes for crystals place it above 2 eV. With 2.15 eV the level lies at $-0.85$ eV and the hole transfer below costs at least 4.85 eV, so the sign holds but the barrier to hole capture is about halved. The complete transfers can now be weighed from Eu$^{2+*}$, for distant ions:

- Electron to Dy: $0.4-0.9=-0.5$ eV, downhill.
- Hole to Dy: at least $4.0+1.8=5.8$ eV, using the repulsion floor.

The second comparison rests on the Dy offsets as well as the Eu levels. The charge change of Eu does not: it would be the same if another defect stored the electron.

## What the energies mean for charging

Let light emission have rate $k_r=10^6$ s$^{-1}$, and give both release processes the same assumed attempt rate $s=10^{12}$ s$^{-1}$:

$$k_e=s e^{-W_e/k_BT},\qquad k_h=s e^{-W_h/k_BT}.$$

After one excitation the probability of still being excited is $e^{-Kt}$, with $K=k_r+k_e+k_h$. The fraction ending as Eu$^{3+}$ is

$$\phi=\int_0^\infty k_e e^{-Kt}\,dt=\frac{k_e}{k_r+k_e+k_h}.$$

At 300 K, $k_e=1.91\times10^5$ s$^{-1}$. The repulsion floor makes $k_h$ at most about $6\times10^{-56}$ s$^{-1}$; even the stability floor of 1.4 eV limits it to about $3\times10^{-12}$ s$^{-1}$. Hence

$$\phi=\frac{0.191}{1+0.191}=0.16.$$

About one excitation in six ionizes the ion thermally, before any return of the electron is counted. With the barriers and other rates held fixed, the fraction is 0.009 at 250 K and 0.63 at 350 K. Thermal charging is therefore sensitive to temperature, and it competes with prompt light. With these inputs half the emission is lost at 336 K. At a fixed emission rate, a phosphor that stays bright to higher temperatures needs a larger barrier or a lower attempt rate. For the same rates, half-quenching at 450 K would require $W_e\approx0.54$ eV, and $\phi$ at 300 K would fall to about 0.001. The value 0.16 thus illustrates the competition and is not a prediction for the real material.

Direct ionization needs a photon of $X+W_e=3.0$ eV, or 413 nm. Reaching the hole channel needs at least $X+4.0=6.6$ eV, or 188 nm, if the repulsion floor holds. These are relaxed thresholds; vertical absorption may begin at higher energy. Light of 450 nm carries 2.755 eV. It can excite the model ion but not ionize it directly, so charging by a single such photon needs heat or tunnelling.

Once trapped on Dy, an electron released by heat alone, without retrapping, has a lifetime

$$\tau=\frac{e^{D/k_BT}}{s}\approx1.3\times10^3\ \text{s},$$

or 22 minutes at 300 K.

## Weighing the neglected effects

**Position of the Eu level.** Let $L_2$ be too high by 0.5 eV, with $X$ and $E_C$ held fixed. The repulsion floor gives

$$W_h-W_e\ge L_2-E_V-W_e=2L_2+X-E_C-E_V.$$

Lowering $L_2$ by 0.5 eV therefore removes 1.0 eV from the margin. The stability floor also contains $2L_2$ and loses the same amount.

**Relaxation of the hole.** If the host lattice traps the free hole on itself with an energy gain of 0.5 eV, the cost of hole release falls by that amount.

**Temperature shift of the gap.** An assumed slope of $5\times10^{-4}$ eV/K gives 0.05 eV for a change of 100 K. If the gap widens through a rise of $E_C$, with $E_V$ and $L_2$ fixed, the margin falls by the same amount, so this is counted against the conclusion; the margin depends on $E_C+E_V$, not on the gap itself. A gap that narrows on heating raises the margin if $E_C$ falls, lowers it by the same 0.05 eV if $E_V$ rises, and leaves it unchanged if both edges move equally.

The starting margin from repulsion is $4.0-0.4=3.6$ eV. After all three adverse corrections it is

$$3.6-1.0-0.5-0.05=2.05\ \text{eV}.$$

The stability argument alone gives $1.0-1.55=-0.55$ eV. It no longer fixes the order under these errors. The case therefore rests on the repulsion between the outer electron and the refilled $4f$ shell, estimated for a frozen lattice, together with the high Eu level. Lattice relaxation can offset part of that repulsion. If it turned the net repulsion into an attraction of size $\Delta$, the floor would fall by $\Delta$; the remaining 2.05 eV is the room left for this.

**Attraction to the ion left behind.** Relative to Sr$^{2+}$, Eu$^{3+}$ has charge $+1$ and a bound Eu$^+$ has charge $-1$. Each attracts the carrier it released. For permittivity $\kappa_s=9$ and distance 10 angstrom, the gain, $1/(\kappa_sR)$ in atomic units, is 0.16 eV in either case. For bound Eu$^+$ it lowers both costs and cancels in their difference at equal distance. If Eu$^+$ is not bound, hole release leaves Eu$^{2+}$, which is neutral relative to Sr$^{2+}$. Attraction to the ion then helps only electron release, and it widens the difference by 0.16 eV if the electron and hole set free by hole release are far apart. If they stay close, their mutual attraction offsets some or all of this.

**Tunnelling.** Under a flat barrier of height $W_e$, the wave equation in atomic units, $-\psi''/(2m)=-W_e\psi$, gives decay constant $\kappa=\sqrt{2mW_e}$. The probability falls as $e^{-2\kappa R}$. For a mass of half the electron mass and $R=10$ angstrom, this factor is 0.010. Multiplied by $s$, it gives about $10^{10}$ s$^{-1}$, far faster than emission. Setting $s e^{-2\kappa R}=k_r$ gives a range of

$$R=\frac{\ln(s/k_r)}{2\kappa}\approx30\ \text{angstrom}.$$

Both figures are rough estimates, not bounds. Assuming that every attempt can hand its surplus energy to the lattice overstates the rate, while leaving out the attraction to Eu$^{3+}$, which lowers the barrier, understates it. The label "upper" in the output refers only to the first assumption. The 30 angstrom range cannot be taken literally for the real phosphor. SrAl$_2$O$_4$ has about 0.0104 Sr sites per cubic angstrom, so with Dy on 1% of them about 12 Dy ions would lie within that range of each Eu. Tunnelling would then leave almost no prompt light, whereas the real material emits brightly. The actual transfer rate at such distances must be far lower, and these figures do not settle whether heat or tunnelling dominates charging. Tunnelling also moves an electron, leaving Eu$^{3+}$. It does not help the hole transfer, whose final state is higher in energy: tunnelling passes a barrier but does not supply missing energy.

## The model beside the real phosphor

SrAl$_2$O$_4$:Eu,Dy emits green light near 520 nm and can be charged by violet and blue light, which fits an electron level close to the conduction band. X-ray absorption measurements have detected conversion of Eu$^{2+}$ to Eu$^{3+}$ during charging. The identity of every electron trap is less certain, and defects other than Dy may take part. The gap, charge-transfer energy and excitation energy used here are rough typical values; the single trap depth is a simplification. Real samples have two strontium sites and a spread of traps, and released electrons can be retrapped. At 300 K, a change of 0.1 eV in trap depth alone changes $\tau$ by a factor of about 50, so 22 minutes is not a prediction of the visible afterglow. The same change in $W_e$ alters $k_e$ by the same factor. Neither uncertainty closes the gap of several eV between the two release energies.

The numerical output below lists the inputs and results.

## Calculated quantities

```
Input gap: 7.0 eV; Eu3+ charge transfer: 4.0 eV
Input relaxed 4f-5d excitation: 2.6 eV
Input temperature: 300 K
Input attempt rate: 1.0e+12 1/s; radiative: 1.0e+06 1/s
Eu(3+/2+) level above valence edge: 4.00 eV
Excited 5d level above valence edge: 6.60 eV
Electron release energy: 0.40 eV
Hole release, Eu+ unbound: 4.40 eV
Hole release floor from f-d repulsion: 4.00 eV
Hole release floor from Eu2+ stability: 1.40 eV
Photon threshold, electron: 3.00 eV = 413 nm
Photon threshold, hole (repulsion floor): 6.60 eV = 188 nm
Photon energy at 450 nm: 2.755 eV
Band model hopping: 1.0 eV; d coupling: 0.7 eV
Band model repulsion 0.2 eV: B=0.239, W_h=4.161 eV
Band model repulsion 1.0 eV: B=0.000, W_h=4.400 eV
Repulsion that unbinds Eu+ in band model: 0.627 eV
Reversed case, Eu level 0.2 eV, repulsion 0.05 eV: B=0.359 eV
Reversed case: W_e=0.400, W_h=0.241 eV
Orbital exponents: 4f 5.0, 5d 2.2 1/bohr
Unscreened F0(4f,5d): 11.93 eV
Average parallel-spin f-d exchange: 0.130 eV
Average f-d repulsion less exchange: 11.80 eV
Added repulsion from diagonalization: 12.12 eV
F0 reduction factor at break-even: 91.9
Unscreened F0(4f,4f): 27.33 eV
4f shift per unit charge at 2.6 angstrom: 5.538 eV
4f shift change, exponent 5.0 to 5.5: 2.2e-14 eV
5d departure from common shift: 1.7e-03 eV
Input Dy2+ offset from Eu2+: 2.1 eV
Dy electron trap depth: 0.90 eV
Dy trap lifetime without retrapping: 1.32e+03 s
Input Eu second gap: 7.0 eV; Dy3+ offset: 1.2 eV
Dy(4+/3+) level from valence edge: -1.80 eV
Electron release rate: 1.91e+05 1/s
Hole release rate, repulsion floor: 6.4e-56 1/s
Hole release rate, stability floor: 3.0e-12 1/s
Ionized fraction per excitation: 0.160
Ionized fraction at 250 K: 0.009
Ionized fraction at 350 K: 0.635
Assumed Eu level error: 0.5 eV; hole polaron: 0.5 eV
Assumed permittivity: 9; pair distance: 10 angstrom
Coulomb attraction of that pair: 0.16 eV
Gap drift for 100 K heating: 0.05 eV
W_h-W_e, repulsion floor: 3.60 eV
Same after all adverse corrections: 2.05 eV
W_h-W_e, stability floor: 1.00 eV
Same after all adverse corrections: -0.55 eV
Tunnelling mass: 0.5 electron masses
Tunnelling factor at 10 angstrom: 1.02e-02
Upper tunnelling range against emission: 30 angstrom
```
